# Why particles injected from a Maxwellian reservoir need flux-weighted normal speeds: a numerical check

```python
"""
Result under test: molecules entering a simulation from a resting Maxwellian
reservoir have normal speeds distributed as w(v) = v exp(-v^2/2), not as the
half-Gaussian h(v) = sqrt(2/pi) exp(-v^2/2). Their mean normal kinetic energy
is kT, not kT/2.
Symbols: speeds are in units of s = sqrt(kT/m) unless a unit is named;
n = reservoir density, Gamma = one-way flux = n s / sqrt(2 pi).
The wrong scheme injects the correct flux Gamma with speeds drawn from h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc, exp1
from scipy.stats import ks_2samp, kstest

rng = np.random.default_rng(12345)
ROOT_2PI = np.sqrt(2 * np.pi)


def gauss(v):
    return np.exp(-v * v / 2) / ROOT_2PI


def half_gauss(v):
    return 2 * gauss(v)


def flux_weighted(v):
    return v * np.exp(-v * v / 2)


def integral(function, low=0.0, high=12.0):
    return quad(function, low, high, epsabs=1e-12, epsrel=1e-10, limit=300)[0]


def close(a, b, relative):
    return abs(a - b) <= relative * abs(b)


# ---- Ghost layer: ordinary Maxwellian particles moved for one unit of time
number, depth = 4_000_000, 6.0
distance = depth * rng.random(number)
vz = rng.standard_normal(number)
vx = rng.standard_normal(number)
vy = rng.standard_normal(number)
crossed = vz > distance
speed_in = vz[crossed]
tangential_energy = np.mean(vx[crossed]**2 + vy[crossed]**2) / 2
ghost_flux = crossed.sum() / (number / depth)
ghost_energy = np.mean(speed_in**2) / 2
volume_energy = np.mean(vz[vz > 0]**2) / 2
entry_time = distance[crossed] / speed_in
# statistical errors are about 0.2 percent
assert close(ghost_flux, 1 / ROOT_2PI, 0.01)
assert close(ghost_energy, 1.0, 0.01)
assert close(volume_energy, 0.5, 0.01)
assert close(tangential_energy, 1.0, 0.01)
assert kstest(entry_time, "uniform").statistic < 0.006
time_speed_corr = np.corrcoef(entry_time, speed_in)[0, 1]
assert abs(time_speed_corr) < 0.012

# ---- Inverse-transform sampler against the particles that really crossed


def sample_flux(count):
    return np.sqrt(-2 * np.log1p(-rng.random(count)))


def sample_half(count):
    return np.abs(rng.standard_normal(count))


ks_right = ks_2samp(sample_flux(speed_in.size), speed_in,
                    method="asymp").statistic
ks_wrong = ks_2samp(sample_half(speed_in.size), speed_in,
                    method="asymp").statistic
assert ks_right < 0.007 and ks_wrong > 0.2

# ---- Moments by quadrature of the reservoir distribution
flux = integral(lambda v: v * gauss(v))
assert close(flux, 1 / ROOT_2PI, 1e-8)
energy_right = integral(lambda v: v**3 * gauss(v) / 2) / flux
energy_wrong = integral(lambda v: v**2 * half_gauss(v) / 2)
assert close(energy_right, 1.0, 1e-8) and close(energy_wrong, 0.5, 1e-8)
momentum_right = flux * integral(lambda v: v * flux_weighted(v))
momentum_wrong = flux * integral(lambda v: v * half_gauss(v))
assert close(momentum_right, 0.5, 1e-8)
assert close(momentum_wrong, 1 / np.pi, 1e-8)
# half-Gaussian heated to 2T: right mean energy, still wrong momentum
hot = np.sqrt(2.0)
hot_energy = integral(lambda v: v**2 / 2 * half_gauss(v / hot) / hot, 0, 17)
hot_momentum = flux * integral(lambda v: v * half_gauss(v / hot) / hot, 0, 17)
assert close(hot_energy, 1.0, 1e-8)
hot_ratio = hot_momentum / momentum_right
assert close(hot_ratio, 2 * np.sqrt(2) / np.pi, 1e-8)

# ---- Physical example: neutral C2H2, rough deposition conditions
pressure_mtorr, temperature = 10.0, 400.0
mass_u = 2 * 12.011 + 2 * 1.008
mass = mass_u * const.atomic_mass
kT = const.k * temperature
kT_mev = kT / const.e * 1e3
s = np.sqrt(kT / mass)
density = pressure_mtorr * 1e-3 * const.torr / kT
gamma = density * s * flux
slab = 1000e-9
middle = slab / 2

# ---- Collisionless midplane density: slab fed from both faces, empty at start


def density_right(t):
    return erfc(middle / (s * t) / np.sqrt(2))


def density_wrong(t):
    return exp1((middle / (s * t))**2 / 2) / np.pi


def inject_and_count(sampler, t, count=4_000_000):
    """Density/n and normal temperature/T near the midplane after time t."""
    age = t * rng.random(count)
    speed = sampler(count)
    position = s * speed * age
    window = 0.2 * slab
    inside = np.abs(position - middle) < window / 2
    per_face = inside.sum() / count * gamma * t / window
    return 2 * per_face / density, np.mean(speed[inside]**2)


t_short, t_long = 100e-9, 1000e-9
for t in (t_short, t_long):
    cut = middle / (s * t)
    direct_right = 2 * flux * integral(lambda v: flux_weighted(v) / v, cut)
    direct_wrong = 2 * flux * integral(
        lambda q: half_gauss(np.exp(q)), np.log(cut), np.log(12.0))
    assert close(density_right(t), direct_right, 1e-7)
    assert close(density_wrong(t), direct_wrong, 1e-7)


def normal_temperature_wrong(t):
    return 2 * momentum_wrong / density_wrong(t)


sim_right, sim_temp_right = inject_and_count(sample_flux, t_short)
sim_wrong, sim_temp_wrong = inject_and_count(sample_half, t_short)
# counting noise below 1 percent, finite window below 0.5 percent
assert close(sim_right, density_right(t_short), 0.03)
assert close(sim_wrong, density_wrong(t_short), 0.03)
assert close(sim_temp_right, 1.0, 0.05)
assert close(sim_temp_wrong, normal_temperature_wrong(t_short), 0.05)
growth = density_wrong(t_long) - density_wrong(t_short)
assert close(growth, 2 * np.log(10) / np.pi, 1e-3)

# ---- Line-of-sight flux at the bottom centre of a round hole
hole_width, hole_depth = 100.0, 500.0
tangent = hole_width / 2 / hole_depth
theta = np.arctan(tangent)


def cone_fraction(distribution, tan_angle):
    return integral(lambda v: -distribution(v)
                    * np.expm1(-(v * tan_angle)**2 / 2))


for angle in (theta, 0.5, 1.2):
    assert close(cone_fraction(flux_weighted, np.tan(angle)),
                 np.sin(angle)**2, 1e-7)
    assert close(cone_fraction(half_gauss, np.tan(angle)),
                 1 - np.cos(angle), 1e-7)
cone_right = cone_fraction(flux_weighted, tangent)
cone_wrong = cone_fraction(half_gauss, tangent)
cos_sq = speed_in**2 / (speed_in**2 + vx[crossed]**2 + vy[crossed]**2)
assert close(np.mean(cos_sq > np.cos(0.5)**2), np.sin(0.5)**2, 0.02)

# ---- Sizes of neglected effects, from rough inputs
diameter_nm, drift, gradient = 0.5, 10.0, 2.0
cross_section = np.pi * (diameter_nm * 1e-9)**2
free_path = 1 / (np.sqrt(2) * density * cross_section)
mean_speed = s * np.sqrt(8 / np.pi)
slow_hit_time = 1 / (density * cross_section * mean_speed)
a = middle / (s * slow_hit_time)
ceiling_integral = integral(
    lambda q: np.exp(-np.exp(2 * q) / 2 - a * np.exp(-q)),
    np.log(a / 50), np.log(12.0))
ceiling_limit = -np.log(a) - np.euler_gamma + (np.log(2) - np.euler_gamma) / 2
assert close(ceiling_integral, ceiling_limit, 2e-3)
ceiling = 2 / np.pi * ceiling_integral

u = drift / s
drift_energy = (integral(lambda v: v**3 / 2 * gauss(v - u))
                / integral(lambda v: v * gauss(v - u)))
assert close(drift_energy, 1 + ROOT_2PI * u / 4, 1e-3)

bends_cm = (600.0, 700.0)          # rough, each doubly degenerate
vibration_mev = 0.0
levels = np.arange(80)
for wavenumber in bends_cm:
    quantum = const.h * const.c * 100 * wavenumber
    weights = np.exp(-levels * quantum / kT)
    mean_energy = quantum * np.sum(levels * weights) / weights.sum()
    vibration_mev += 2 * mean_energy / const.e * 1e3
wave_length = const.h / np.sqrt(2 * np.pi * mass * kT)
degeneracy = density * wave_length**3

print(f"C2H2 partial pressure: {pressure_mtorr:.0f} mTorr")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Molecular mass: {mass_u:.3f} u")
print(f"kT: {kT_mev:.2f} meV")
print(f"Thermal speed s = sqrt(kT/m): {s:.1f} m/s")
print(f"Reservoir density n: {density * 1e-6:.3e} cm^-3")
print(f"One-way flux Gamma: {gamma * 1e-4:.3e} cm^-2 s^-1")
print(f"Ghost layer: flux/(n s): {ghost_flux:.4f} (formula {flux:.4f})")
print(f"Ghost layer: normal energy of crossers: {ghost_energy:.4f} kT")
print(f"Ghost layer: normal energy in volume: {volume_energy:.4f} kT")
print(f"Ghost layer: tangential energy: {tangential_energy:.4f} kT")
print(f"Entry time, mean fraction of step: {entry_time.mean():.4f}")
print(f"Entry time-speed correlation: {time_speed_corr:.4f}")
print(f"Largest CDF gap, flux sampler: {ks_right:.4f}")
print(f"Largest CDF gap, half-Gaussian: {ks_wrong:.4f}")
print(f"Mean normal energy, correct: {energy_right * kT_mev:.2f} meV")
print(f"Mean normal energy, wrong: {energy_wrong * kT_mev:.2f} meV")
total_right = energy_right + 1
total_wrong = energy_wrong + 1
print(f"Translational energy, correct: {total_right * kT_mev:.2f} meV")
print(f"Translational energy, wrong: {total_wrong * kT_mev:.2f} meV")
heat = gamma * kT * 0.1            # W/m^2 to mW/cm^2
print(f"Translational energy flux, correct: {heat * total_right:.2f} mW/cm^2")
print(f"Translational energy flux, wrong: {heat * total_wrong:.2f} mW/cm^2")
print(f"Momentum flux, correct: {momentum_right * pressure_mtorr:.3f} mTorr")
print(f"Momentum flux, wrong: {momentum_wrong * pressure_mtorr:.3f} mTorr")
print(f"Momentum ratio, half-Gaussian at 2T: {hot_ratio:.4f}")
print(f"Slab thickness: {slab * 1e9:.0f} nm")
for t in (t_short, t_long):
    label = f"{t * 1e9:.0f} ns"
    print(f"Density at {label}, correct: {density_right(t):.4f} n")
    print(f"Density at {label}, wrong: {density_wrong(t):.3f} n")
    cold = normal_temperature_wrong(t) * temperature
    print(f"Normal temperature at {label}, wrong: {cold:.1f} K")
print(f"Simulated density at 100 ns, correct: {sim_right:.3f} n")
print(f"Simulated density at 100 ns, wrong: {sim_wrong:.3f} n")
print(f"Simulated normal T, wrong: {sim_temp_wrong * temperature:.1f} K")
print(f"Wrong density growth per decade of time: {growth:.3f} n")
print(f"Hole width, depth: {hole_width:.0f}, {hole_depth:.0f} nm")
print(f"Acceptance half-angle: {np.degrees(theta):.2f} degrees")
print(f"Direct bottom flux, correct: {cone_right:.5f} Gamma")
print(f"Direct bottom flux, wrong: {cone_wrong:.5f} Gamma")
print(f"Direct flux ratio, correct/wrong: {cone_right / cone_wrong:.3f}")
print(f"Rough collision diameter: {diameter_nm:.1f} nm")
print(f"Mean free path in acetylene alone: {free_path * 1e3:.2f} mm")
print(f"Slab thickness / mean free path: {slab / free_path:.1e}")
print(f"Collision time at rest in density n: {slow_hit_time * 1e6:.1f} us")
print(f"Wrong density with collisions, upper estimate: about {ceiling:.1f} n")
print(f"Assumed drift: {drift:.0f} m/s")
print(f"Normal energy change by drift: {100 * (drift_energy - 1):.2f} %")
print(f"Assumed temperature gradient: {gradient:.0f} K/mm")
jump = gradient * free_path * 1e3
print(f"Temperature change per free path: {jump:.1f} K")
print(f"Same, relative to T: {100 * jump / temperature:.1f} %")
print(f"Rotational energy (classical): {kT_mev:.2f} meV")
print(f"Rough bend wavenumbers: {bends_cm[0]:.0f}, {bends_cm[1]:.0f} cm^-1")
print(f"Vibrational energy, rough: {vibration_mev:.0f} meV")
print(f"Degeneracy n lambda^3: {degeneracy:.1e}")
print("no test failed")
```

Running it gives:

```
C2H2 partial pressure: 10 mTorr
Gas temperature: 400 K
Molecular mass: 26.038 u
kT: 34.47 meV
Thermal speed s = sqrt(kT/m): 357.4 m/s
Reservoir density n: 2.414e+14 cm^-3
One-way flux Gamma: 3.442e+18 cm^-2 s^-1
Ghost layer: flux/(n s): 0.3990 (formula 0.3989)
Ghost layer: normal energy of crossers: 0.9996 kT
Ghost layer: normal energy in volume: 0.4998 kT
Ghost layer: tangential energy: 0.9989 kT
Entry time, mean fraction of step: 0.4991
Entry time-speed correlation: -0.0029
Largest CDF gap, flux sampler: 0.0021
Largest CDF gap, half-Gaussian: 0.3036
Mean normal energy, correct: 34.47 meV
Mean normal energy, wrong: 17.23 meV
Translational energy, correct: 68.94 meV
Translational energy, wrong: 51.70 meV
Translational energy flux, correct: 38.02 mW/cm^2
Translational energy flux, wrong: 28.51 mW/cm^2
Momentum flux, correct: 5.000 mTorr
Momentum flux, wrong: 3.183 mTorr
Momentum ratio, half-Gaussian at 2T: 0.9003
Slab thickness: 1000 nm
Density at 100 ns, correct: 0.9888 n
Density at 100 ns, wrong: 2.755 n
Normal temperature at 100 ns, wrong: 92.4 K
Density at 1000 ns, correct: 0.9989 n
Density at 1000 ns, wrong: 4.221 n
Normal temperature at 1000 ns, wrong: 60.3 K
Simulated density at 100 ns, correct: 0.980 n
Simulated density at 100 ns, wrong: 2.738 n
Simulated normal T, wrong: 92.5 K
Wrong density growth per decade of time: 1.466 n
Hole width, depth: 100, 500 nm
Acceptance half-angle: 5.71 degrees
Direct bottom flux, correct: 0.00990 Gamma
Direct bottom flux, wrong: 0.00496 Gamma
Direct flux ratio, correct/wrong: 1.995
Rough collision diameter: 0.5 nm
Mean free path in acetylene alone: 3.73 mm
Slab thickness / mean free path: 2.7e-04
Collision time at rest in density n: 9.2 us
Wrong density with collisions, upper estimate: about 5.3 n
Assumed drift: 10 m/s
Normal energy change by drift: 1.77 %
Assumed temperature gradient: 2 K/mm
Temperature change per free path: 7.5 K
Same, relative to T: 1.9 %
Rotational energy (classical): 34.47 meV
Rough bend wavenumbers: 600, 700 cm^-1
Vibrational energy, rough: 35 meV
Degeneracy n lambda^3: 1.2e-12
no test failed
```
